**Bohm drift and the final thickness of an implantation sheath**

With ions supplied at the rate e n0(ds/dt + uB), a collisionless planar sheath tends to sc = (2/3)[ε0(2e/M)^½ V0^(3/2)/(e n0 uB)]^½. Here s is the sheath thickness, V0 the voltage step, n0 the ion density at the sheath edge, M the ion mass and uB the Bohm speed. The program asserts the Child law by integrating Poisson's equation, and the closed-form time course by integrating the current balance. A moving-sheet simulation, which assumes the drift but not the Child law, is asserted to settle within 2% of the thickness corrected for entry speed, and to keep growing when the drift is removed. For BF2+ at 2 kV, 10¹¹ cm⁻³ and 3 eV, the output gives sc = 4.24 mm, against 4.41 mm from both the corrected formula and the simulation. The simulated voltage power between 500 V and 2 kV is 0.72. A steady sheath with Boltzmann electrons is asserted to approach the three-quarters power at very high voltage.

## Numerical verification

```python
# Result under test: a planar implantation sheath supplied with ions at the rate
# e*n0*(ds/dt + uB) and carrying the Child current tends to the thickness
#   sc = (2/3)*sqrt(eps0*sqrt(2e/M)*V0**1.5/(e*n0*uB)), proportional to V0**(3/4).
# s: sheath thickness, s0: initial matrix sheath, V0: voltage step, n0: ion density
# at the sheath edge, M: ion mass, Te: electron temperature in volts,
# uB: Bohm speed, u0: speed of an ion that has fallen through V0.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq

e, eps0 = const.e, const.epsilon_0
mass_number = 49
M = mass_number * const.atomic_mass
V0, Te, n0 = 2000.0, 3.0, 1e17
pulse, rise = 10e-6, 0.5e-6
pressure_mTorr, gas_T = 5.0, 300.0
cross_section = 5e-19          # assumed charge-exchange cross-section, m^2
wafer_radius = 0.15
oxide_permittivity = 3.9
uB = np.sqrt(e * Te / M)
omega = np.sqrt(n0 * e**2 / (eps0 * M))


def fall_speed(V):
    return np.sqrt(2 * e * V / M)


def matrix_thickness(V):
    return np.sqrt(2 * eps0 * V / (e * n0))


def child_current(V, s):
    return 4 / 9 * eps0 * np.sqrt(2 * e / M) * V**1.5 / s**2


def final_thickness(V):
    return 2 / 3 * np.sqrt(eps0 * np.sqrt(2 * e / M) * V**1.5 / (e * n0 * uB))


def entry_speed_factor(V):
    u = fall_speed(V)
    vw = np.sqrt(u**2 + uB**2)
    return ((vw - uB)**1.5 + 3 * uB * np.sqrt(vw - uB)) / u**1.5


u0, s0, sc = fall_speed(V0), matrix_thickness(V0), final_thickness(V0)
tau = sc / (2 * uB)

# Child law: integrate Poisson's equation in units of thickness and voltage.
# A tiny entry energy removes the singular start; it shifts results by about 1e-4.
tiny = 1e-8


def poisson(x, y):
    speed = np.sqrt(max(y[0], 0.0) + tiny)
    return [y[1], 4 / 9 / speed, 1 / speed]


child = solve_ivp(poisson, (0, 1), [0, 0, 0], rtol=1e-9, atol=1e-12).y[:, -1]
assert abs(child[0] - 1) < 1e-3
assert abs(child[1] - 4 / 3) < 1e-3
assert abs(child[2] - 3) < 2e-3


# Time course: direct integration of the current balance against the closed form.
def growth(t, s):
    return child_current(V0, s) / (e * n0) - uB


def closed_time(s):
    def primitive(y):
        return np.arctanh(y) - y
    return sc / uB * (primitive(s / sc) - primitive(s0 / sc))


def closed_thickness(t):
    return brentq(lambda s: closed_time(s) - t, s0, sc * (1 - 1e-13), xtol=1e-15)


table_times = np.array([0.5e-6, 1e-6, 2e-6, 5e-6, 9.9e-6])
ode = solve_ivp(growth, (0, pulse), [s0], t_eval=table_times, rtol=1e-10, atol=1e-14)
model_s = np.array([closed_thickness(t) for t in table_times])
assert np.allclose(ode.y[0], model_s, rtol=1e-6)
late = solve_ivp(growth, (0, 8 * tau), [s0], t_eval=[7 * tau, 8 * tau],
                 rtol=1e-11, atol=1e-15).y[0]
late_rate = np.log((sc - late[0]) / (sc - late[1])) / tau
assert abs(late_rate * tau - 1) < 0.01
wide = solve_ivp(growth, (0, 15 * tau), [1.5 * sc], rtol=1e-9, atol=1e-13).y[0]
assert abs(wide[-1] / sc - 1) < 1e-4 and wide[0] > wide[-1]
threshold = brentq(lambda V: final_thickness(V) - matrix_thickness(V), Te, 100 * Te)
assert abs(threshold / Te - 81 / 8) < 1e-6


# Moving charge sheets. Units: length s0, time 1/omega, speed u0.
# The edge is where the first moment of the ion charge accounts for the voltage.
# Inner sheets always feel the larger inward force, so the sheets never cross.
def sheet_simulation(drift, duration, ramp=0.0, per_length=400, dt=0.05):
    h = 1 / per_length
    count = int((duration * drift + 10) * per_length)
    x = (np.arange(count) + 0.5) * h
    v = np.full(count, -drift)
    window = 2 * per_length
    index = np.arange(window)
    steps = int(round(duration / dt))
    times, edge, absorbed = np.empty(steps), np.empty(steps), np.empty(steps)
    first = 0
    for step in range(steps):
        t = step * dt
        while x[first] <= 0:
            first += 1
        xw = x[first:first + window]
        voltage = min(1.0, t / ramp) if ramp > 0 else 1.0
        inside = np.interp(0.5 * voltage, np.cumsum(xw) * h, index + 1.0)
        times[step], absorbed[step] = t, first * h
        edge[step] = np.interp(inside - 0.5, index, xw)
        v[first:first + window] -= dt * h * np.clip(inside - index - 0.5, 0, None)
        x[first:] += dt * v[first:]
    return times, edge, absorbed


T = omega * pulse
times, edge, absorbed = sheet_simulation(uB / u0, T)
sim_final = edge[-400:].mean() * s0
corrected = sc * entry_speed_factor(V0)
assert abs(sim_final / corrected - 1) < 0.02
sim_s = np.interp(table_times * omega, times, edge) * s0
# The simple balance omits stored charge and entry speed, so the transient is loose.
assert np.max(np.abs(sim_s / model_s - 1)) < 0.20

# Without drift the growth must continue and follow the cube-root law at late times.
free_t, free_edge, _ = sheet_simulation(0.0, 200.0)
free_model = (1 + 2 / 3 * free_t[-1])**(1 / 3)
assert abs(free_edge[-1] / free_model - 1) < 0.10
free_growth = free_edge[-1] / np.interp(100.0, free_t, free_edge)
free_growth_model = free_model / (1 + 2 / 3 * 100)**(1 / 3)
assert abs(free_growth / free_growth_model - 1) < 0.04

# Voltage scaling from a second simulation at a quarter of the voltage.
V_low = V0 / 4
_, low_edge, _ = sheet_simulation(uB / fall_speed(V_low), 300.0)
low_final = low_edge[-400:].mean() * matrix_thickness(V_low)
assert abs(low_final / (final_thickness(V_low) * entry_speed_factor(V_low)) - 1) < 0.02
sim_power = np.log(sim_final / low_final) / np.log(V0 / V_low)
assert abs(sim_power - 0.75) < 0.05

# Dose: ions counted at the wall against the ion inventory.
sim_dose = absorbed[-1] * s0 * n0
inventory_dose = n0 * (sc + uB * pulse - 2 / 3 * s0**2 / sc)
simple_dose = n0 * (sc - s0 + uB * pulse)
assert abs(sim_dose / inventory_dose - 1) < 0.02

# A finite voltage rise changes the transient but must not change the final state.
ramp_t, ramp_edge, ramp_absorbed = sheet_simulation(uB / u0, T, ramp=omega * rise)
ramp_final = ramp_edge[-400:].mean() * s0
assert abs(ramp_final / sim_final - 1) < 0.01
rise_fraction = np.interp(omega * rise, ramp_t, ramp_absorbed) / ramp_absorbed[-1]


# Steady sheath with Boltzmann electrons and ions entering at the Bohm speed,
# measured from the point where the potential has dropped by Te to the wall.
def electron_sheath(V):
    def integrand(y):
        c = np.exp(y)
        return c / np.sqrt(2 * (np.sqrt(1 + 2 * c) + np.exp(-c) - 2))
    value = quad(integrand, 0, np.log(V / Te), epsabs=1e-8, epsrel=1e-9, limit=300)[0]
    return value * np.sqrt(eps0 * Te / (e * n0))


def electron_power(V):
    return np.log(electron_sheath(1.01 * V) / electron_sheath(V / 1.01)) / (2 * np.log(1.01))


high_V = 1000 * V0             # mathematical limit only, not a process voltage
high_ratio = electron_sheath(high_V) / final_thickness(high_V)
assert abs(high_ratio - 1) < 0.01
assert abs(electron_power(high_V) - 0.75) < 0.005

gas_density = pressure_mTorr * 1e-3 * const.torr / (const.k * gas_T)
free_path = 1 / (gas_density * cross_section)
oxide_field = e * inventory_dose / (oxide_permittivity * eps0)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Voltage step V0", V0 / 1e3, "kV")
show("Edge ion density n0", n0 / 1e6, "cm^-3")
show("Electron temperature", Te, "eV")
show("Ion mass (BF2+, mass number)", mass_number, "u")
show("Pulse length", pulse * 1e6, "us")
show("Bohm speed uB", uB / 1e3, "km/s")
show("Full-fall speed u0", u0 / 1e3, "km/s")
show("u0/uB", u0 / uB)
show("Ion plasma frequency", omega / 1e6, "rad/us")
show("Matrix thickness s0", s0 * 1e3, "mm")
show("Final thickness sc", sc * 1e3, "mm")
show("sc/s0", sc / s0)
show("Final relaxation time sc/(2uB)", tau * 1e6, "us")
show("Time to 95% of sc", closed_time(0.95 * sc) * 1e6, "us")
show("Time when ds/dt = uB", closed_time(sc / np.sqrt(2)) * 1e6, "us")
show("Growth threshold voltage", threshold, "V")
show("Steady ion current", child_current(V0, sc) * 0.1, "mA/cm2")
show("Wall field", 4 / 3 * V0 / sc / 1e5, "kV/cm")
show("Ion transit time at sc", 3 * sc / u0 * 1e6, "us")
print("Numerical Child solution: voltage, wall field, transit = "
      f"{child[0]:.4f}, {child[1]:.4f}, {child[2]:.4f} (scaled)")
for t, a, b in zip(table_times, model_s, sim_s):
    print(f"t = {t*1e6:.1f} us: s balance {a*1e3:.3f} mm, sheets {b*1e3:.3f} mm")
show("Final s, sheet simulation", sim_final * 1e3, "mm")
show("Final s, entry-speed formula", corrected * 1e3, "mm")
show("No-drift comparison time", free_t[-1] / omega * 1e6, "us")
show("No-drift s, cube-root law", free_model * s0 * 1e3, "mm")
show("No-drift s, sheet simulation", free_edge[-1] * s0 * 1e3, "mm")
show("No-drift s at pulse end, law", s0 * (1 + 2 / 3 * T)**(1 / 3) * 1e3, "mm")
show("Lower test voltage", V_low, "V")
show("sc at lower voltage", final_thickness(V_low) * 1e3, "mm")
show("Simulated s at lower voltage", low_final * 1e3, "mm")
show("Voltage power from simulations", sim_power)
show("Dose per pulse, simulation", sim_dose / 1e4, "cm^-2")
show("Dose per pulse, ion inventory", inventory_dose / 1e4, "cm^-2")
show("Dose per pulse, simple balance", simple_dose / 1e4, "cm^-2")
show("sc if n0 is bulk density, half-Te rule of thumb", sc * np.exp(0.25) * 1e3, "mm")
show("Thickness with Boltzmann electrons", electron_sheath(V0) * 1e3, "mm")
show("Its local voltage power at V0", electron_power(V0))
show("Its local power at 1000 V0", electron_power(high_V))
show("Its thickness/sc at 1000 V0", high_ratio, digits=5)
show("Gas pressure", pressure_mTorr, "mTorr")
show("Gas temperature", gas_T, "K")
show("Assumed exchange cross-section", cross_section * 1e4, "cm2")
show("Charge-exchange free path", free_path * 1e3, "mm")
show("Ions exchanging charge in sheath, if exchange were resonant", 100 * (1 - np.exp(-sc / free_path)), "%", 3)
show("Voltage rise time", rise * 1e6, "us")
show("Dose arriving during rise", 100 * rise_fraction, "%", 3)
show("Final s with voltage rise", ramp_final * 1e3, "mm")
show("Wafer radius", wafer_radius * 1e3, "mm")
show("sc/wafer radius", sc / wafer_radius, digits=3)
show("Oxide relative permittivity", oxide_permittivity)
show("Insulated-oxide field per pulse, ion charge only", oxide_field / 1e8, "MV/cm", 3)
print("done: every assertion held")
```

Output:

```
Voltage step V0: 2 kV
Edge ion density n0: 1e+11 cm^-3
Electron temperature: 3 eV
Ion mass (BF2+, mass number): 49 u
Pulse length: 10 us
Bohm speed uB: 2.43 km/s
Full-fall speed u0: 88.75 km/s
u0/uB: 36.51
Ion plasma frequency: 59.69 rad/us
Matrix thickness s0: 1.487 mm
Final thickness sc: 4.235 mm
sc/s0: 2.849
Final relaxation time sc/(2uB): 0.8713 us
Time to 95% of sc: 1.509 us
Time when ds/dt = uB: 0.2765 us
Growth threshold voltage: 30.38 V
Steady ion current: 3.894 mA/cm2
Wall field: 6.296 kV/cm
Ion transit time at sc: 0.1432 us
Numerical Child solution: voltage, wall field, transit = 0.9998, 1.3332, 2.9997 (scaled)
t = 0.5 us: s balance 3.397 mm, sheets 3.560 mm
t = 1.0 us: s balance 3.828 mm, sheets 3.995 mm
t = 2.0 us: s balance 4.119 mm, sheets 4.289 mm
t = 5.0 us: s balance 4.232 mm, sheets 4.404 mm
t = 9.9 us: s balance 4.235 mm, sheets 4.408 mm
Final s, sheet simulation: 4.408 mm
Final s, entry-speed formula: 4.408 mm
No-drift comparison time: 3.35 us
No-drift s, cube-root law: 7.614 mm
No-drift s, sheet simulation: 7.675 mm
No-drift s at pulse end, law: 10.95 mm
Lower test voltage: 500 V
sc at lower voltage: 1.497 mm
Simulated s at lower voltage: 1.619 mm
Voltage power from simulations: 0.7226
Dose per pulse, simulation: 2.837e+11 cm^-2
Dose per pulse, ion inventory: 2.819e+11 cm^-2
Dose per pulse, simple balance: 2.705e+11 cm^-2
sc if n0 is bulk density, half-Te rule of thumb: 5.438 mm
Thickness with Boltzmann electrons: 4.571 mm
Its local voltage power at V0: 0.7146
Its local power at 1000 V0: 0.7487
Its thickness/sc at 1000 V0: 1.0026
Gas pressure: 5 mTorr
Gas temperature: 300 K
Assumed exchange cross-section: 5e-15 cm2
Charge-exchange free path: 12.43 mm
Ions exchanging charge in sheath, if exchange were resonant: 28.9 %
Voltage rise time: 0.5 us
Dose arriving during rise: 12.3 %
Final s with voltage rise: 4.408 mm
Wafer radius: 150 mm
sc/wafer radius: 0.0282
Oxide relative permittivity: 3.9
Insulated-oxide field per pulse, ion charge only: 0.131 MV/cm
done: every assertion held
```
